# The Dirac 1s Level for Point and Extended Nuclei

## Problem

An electron moves in the electrostatic field of a fixed nucleus of charge $Ze$. Its energy $E$ includes the rest energy $mc^2$, so bound states lie in the gap $-mc^2<E<mc^2$. Write

$$\alpha=\frac{e^2}{4\pi\varepsilon_0\hbar c},\qquad \zeta=Z\alpha,\qquad \lambda_C=\frac{\hbar}{mc}.$$

1. Solve the Dirac equation for the 1s state of a point nucleus and show that the solution fails at $\zeta=1$. At what energy does this happen?
2. Replace the point by a uniformly charged sphere of radius $R=1.2\ \mathrm{fm}\,A^{1/3}$ with $A=2.5Z$. Find the charge at which the 1s level reaches the negative continuum, $E=-mc^2$.
3. Suppose someone states that this event occurs near $Z=173$. Decide whether the finite size alone accounts for that value.

## Hints

**Hint 1.** For an s state the upper two-spinor is a radial function times a constant spinor. Try a power times an exponential for both radial functions, with a constant ratio between them.

**Hint 2.** Near a point nucleus the mass and the energy drop out of the radial equations. Compare the two possible powers of $r$ for $\zeta<1$ and for $\zeta>1$.

**Hint 3.** At $E=-mc^2$ one coefficient of the radial equations loses its constant term. Eliminate the small component outside the nucleus and use $\sqrt r$ as the variable.

**Hint 4.** Ask what the other electrons do to the energy of the 1s electron.

## Solution

### Radial equations

With upper and lower two-spinors $\varphi_u,\varphi_l$, the Dirac equation reads

$$c\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\varphi_l=(E-mc^2-V)\varphi_u,\qquad c\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\varphi_u=(E+mc^2-V)\varphi_l .$$

Set $\varphi_u=(G/r)\chi$ and $\varphi_l=-i(F/r)\sigma_r\chi$, with $\chi$ constant and $\sigma_r=\boldsymbol\sigma\cdot\mathbf r/r$. Two derivatives are needed. For a radial function, $\boldsymbol\sigma\cdot\nabla g=\sigma_r g'$. For a radial vector field, whose curl vanishes, $\boldsymbol\sigma\cdot\nabla(\boldsymbol\sigma\cdot\mathbf r\,f)=\nabla\cdot(\mathbf r f)=3f+rf'$. With $f=F/r^2$ the latter equals $(F'+F/r)/r$. Since $\mathbf p=-i\hbar\nabla$,

$$\hbar c\left(G'-\frac Gr\right)=(E+mc^2-V)F,\qquad \hbar c\left(F'+\frac Fr\right)=-(E-mc^2-V)G. \tag{1}$$

The norm is $\int_0^\infty(G^2+F^2)\,dr$.

### The point nucleus

Here $V=-\zeta\hbar c/r$. Insert $G=r^\gamma e^{-\lambda r}$ and $F=bG$ into (1) and divide by $G$:

$$\hbar c\left(\frac{\gamma-1}{r}-\lambda\right)=b\left(E+mc^2+\frac{\zeta\hbar c}{r}\right),$$

$$\hbar c\,b\left(\frac{\gamma+1}{r}-\lambda\right)=-(E-mc^2)-\frac{\zeta\hbar c}{r}.$$

The $1/r$ terms give $\gamma-1=b\zeta$ and $b(\gamma+1)=-\zeta$. Eliminating $b$ gives $\gamma^2-1=-\zeta^2$, so

$$\gamma=\sqrt{1-\zeta^2},\qquad b=-\frac{1-\gamma}{\zeta}.$$

The constant terms give $\hbar c\lambda=-b(E+mc^2)$ and $\hbar c\lambda b=E-mc^2$. Together they require

$$\frac{mc^2-E}{mc^2+E}=b^2=\frac{(1-\gamma)^2}{1-\gamma^2}=\frac{1-\gamma}{1+\gamma}.$$

Hence

$$E_{1s}=mc^2\sqrt{1-\zeta^2},\qquad \lambda=\frac{(1-\gamma)(1+\gamma)}{\zeta\lambda_C}=\frac{\zeta}{\lambda_C}. \tag{2}$$

At $\zeta=1$, that is $Z=1/\alpha=137.04$, the energy is $E=0$. The level is then in the middle of the gap, still $mc^2$ above the negative continuum. The failure of the point solution and the dive into the continuum are therefore different events.

### What goes wrong at $\zeta=1$

With $F=bG$, the factor $1+b^2$ cancels from averages:

$$\left\langle\frac{\lambda_C}{r}\right\rangle=\lambda_C\frac{\int_0^\infty r^{2\gamma-1}e^{-2\lambda r}dr}{\int_0^\infty r^{2\gamma}e^{-2\lambda r}dr}=\lambda_C\,\frac{2\lambda\,\Gamma(2\gamma)}{\Gamma(2\gamma+1)}=\frac{\zeta}{\gamma}. \tag{3}$$

This equals $-d(E/mc^2)/d\zeta$, as differentiation of (2) shows. It is 2.06 at $\zeta=0.9$, 7.02 at $\zeta=0.99$, and diverges at $\zeta=1$. The energy curve ends with a vertical tangent, and the mean Coulomb energy is infinite there although the wave function can still be normalized.

For $\zeta>1$ look at the region $r\ll\lambda_C$. There the terms $E\pm mc^2$ in (1) are negligible beside $\zeta\hbar c/r$, and

$$rG'=G+\zeta F,\qquad rF'=-F-\zeta G.$$

A solution proportional to $r^s$ needs $(s-1)(s+1)+\zeta^2=0$, so $s=\pm\sqrt{1-\zeta^2}$.

For $\zeta<1$ the two behaviours are $r^{\gamma}$ and $r^{-\gamma}$. The second is not square integrable when $2\gamma\ge1$. When $2\gamma<1$, that is $\zeta>\sqrt3/2$ or $Z>118.7$, it is square integrable. The norm then no longer excludes it, but its Coulomb energy $\int r^{-2\gamma-1}dr$ diverges at the origin. Demanding a finite potential energy selects $r^{+\gamma}$ up to $\zeta=1$.

For $\zeta>1$ the exponents are $\pm i\mu$ with $\mu=\sqrt{\zeta^2-1}$. Both solutions oscillate in $\ln r$ with the same magnitude, and neither can be rejected. For every energy in the gap there is one solution that decays at infinity, and it is now automatically square integrable at the origin. Normalizability no longer selects discrete energies. The phase of the oscillation in $\ln r$ has to be supplied from outside the model, and the charge distribution of the nucleus supplies it.

### The extended nucleus

Inside a uniform sphere the force on the electron is $-Ze^2r/(4\pi\varepsilon_0R^3)$. Integrating inward from the surface value $-Ze^2/(4\pi\varepsilon_0R)$,

$$V(r)=-\frac{Ze^2}{4\pi\varepsilon_0R}-\frac{Ze^2(R^2-r^2)}{8\pi\varepsilon_0R^3}=-\frac{Ze^2}{8\pi\varepsilon_0R}\left(3-\frac{r^2}{R^2}\right),\qquad r<R. \tag{4}$$

This is bounded, so near the origin one solution has $G\propto r$ and the other is singular ($F\propto1/r$). Regularity selects again, for any $Z$.

**Interior at threshold.** Put $E=-mc^2$, $s=r/R$, $\delta=2R/\lambda_C$, and $V=-(\hbar c/R)\,v$ with $v=\tfrac{\zeta}{2}(3-s^2)$. Equations (1) become

$$\frac{dG}{ds}=\frac Gs+vF,\qquad \frac{dF}{ds}=-\frac Fs+(\delta-v)G. \tag{5}$$

With $G=\sum g_ks^k$, $F=\sum f_ks^k$, $g_1=1$ and $g_0=f_0=0$, equal powers give, for $k\ge2$,

$$(k-1)g_k=\tfrac{3\zeta}{2}f_{k-1}-\tfrac{\zeta}{2}f_{k-3},\qquad (k+1)f_k=\left(\delta-\tfrac{3\zeta}{2}\right)g_{k-1}+\tfrac{\zeta}{2}g_{k-3},$$

where coefficients with negative index are zero, and $f_1=0$. Summing at $s=1$ yields $F(R)/G(R)$.

**Exterior at threshold.** For $r>R$ the first equation of (1) is $rG'=G+\zeta F$, so $F=(rG'-G)/\zeta$ and $F'=rG''/\zeta$. The second is $F'+F/r=(2/\lambda_C-\zeta/r)G$. Inserting $F$ and multiplying by $\zeta r$,

$$r^2G''+rG'+\left(\zeta^2-1-\frac{2\zeta r}{\lambda_C}\right)G=0. \tag{6}$$

Let $x=\sqrt{8\zeta r/\lambda_C}$. Then $r\,d/dr=\tfrac12x\,d/dx$ and $2\zeta r/\lambda_C=x^2/4$. Since $r^2G''+rG'=(r\,d/dr)^2G$, multiplication by 4 gives

$$\left(x\frac{d}{dx}\right)^2G=(x^2-\nu^2)G,\qquad \nu=2\sqrt{\zeta^2-1}. \tag{7}$$

This is the modified Bessel equation of imaginary order $i\nu$. Its decaying solution is

$$K_{i\nu}(x)=\int_0^\infty e^{-x\cosh t}\cos\nu t\,dt .$$

To verify this, note that $(x\partial_x)^2e^{-x\cosh t}=(x^2+\partial_t^2)e^{-x\cosh t}$. Two integrations by parts, whose boundary terms vanish, turn $\partial_t^2$ into $-\nu^2$.

At large $x$ the solution falls as $e^{-x}/\sqrt x$. The threshold state is therefore localized, although its energy touches the continuum. The physical reason is that the states at the edge of the negative continuum correspond to slow positrons, which the nucleus repels. The term $2\zeta r/\lambda_C$ in (6) expresses this Coulomb barrier.

**Matching.** $V$ is finite at $R$, so $G$ and $F$ are both continuous. Inside, (5) gives $RG'/G=1+\zeta F/G$ at the surface. Outside, $RG'/G=xK'_{i\nu}/(2K_{i\nu})$. The critical charge is the first root above $\zeta=1$ of

$$\frac{x\,K_{i\nu}'(x)}{2K_{i\nu}(x)}=1+\zeta\,\frac{F(R)}{G(R)},\qquad x=\sqrt{8\zeta R/\lambda_C}. \tag{8}$$

### The bare critical charge

The root is $Z_c=169.7$. There $A=2.5Z_c$ gives $R=9.02$ fm and $\zeta=169.7/137.04=1.238$. With $\lambda_C=386.2$ fm,

$$\nu=2\sqrt{1.2384^2-1}=1.461,\qquad x=\sqrt{8(1.2384)(9.017/386.16)}=0.481.$$

The interior series gives $F/G=-0.5795$, so both sides of (8) equal $1-1.2384\times0.5795=0.282$.

An independent calculation finds the 1s energy at any $Z$ without using (8). Place $G$ on points $r_i$ equally spaced by $h$ in $\ln r$, and $F$ halfway between them. Since $G'-G/r=r(G/r)'$ and $F'+F/r=(rF)'/r$, equations (1) become

$$EF_{i+\frac12}=(V-mc^2)F_{i+\frac12}+\frac{\hbar c}{h\,r_{i+\frac12}}\left(e^{-h/2}G_{i+1}-e^{h/2}G_i\right),$$

$$EG_i=(V+mc^2)G_i-\frac{\hbar c}{h\,r_i}\left(e^{h/2}F_{i+\frac12}-e^{-h/2}F_{i-\frac12}\right).$$

Using $\sqrt r\,G$ and $\sqrt r\,F$ as unknowns makes this a symmetric tridiagonal matrix. With $N$ points for each function and $V=0$, there are $N$ eigenvalues on the negative side. The eigenvalues of such a matrix cannot cross while $V$ is switched on, because its off-diagonal elements are nonzero. Eigenvalue $N+1$ is thus the 1s level until it dives. It reaches $-mc^2=-511.0$ keV at $Z=169.7$, in agreement with (8). Along the way it takes these values:

| $Z$ | point, keV | sphere, keV |
|---|---|---|
| 100 | 349.4 | 349.8 |
| 130 | 161.6 | 180.3 |
| 137 | 11.7 | 116.3 |
| 150 | none | −52.1 |
| 160 | none | −247.5 |
| 168 | none | −458.9 |

Nothing special happens to the sphere's level at $Z=137$. Just below $Z_c$ it falls by 31 keV per unit of charge, and the mean radius of the state is about 119 fm, well below $\lambda_C$ but much larger than the nucleus.

The point limit can be examined by shrinking $R$ at fixed $Z$:

| $R$, fm | $E_{1s}$, $Z=100$, keV | $E_{1s}$, $Z=150$, keV |
|---|---|---|
| 10 | 350.0 | −40 |
| 3 | 349.5 | −150 |
| 1 | 349.4 | −305 |

At $Z=100$ the energy settles on the point value. At $Z=150$ it keeps falling and reaches $-mc^2$ at $R=0.44$ fm. The missing point solution for $\zeta>1$ thus appears as a missing limit.

### Screening by the other electrons

Finite size alone gives about 170 in this nuclear model. The other electrons repel the 1s electron, raise its energy, and so postpone the dive.

To estimate this, add to $V$ a Dirac–Slater potential: the electrostatic energy of an electron in the field of the full electron density $n(r)$, plus Slater's averaged exchange potential,

$$V_x(r)=-\frac32\,\frac{e^2}{4\pi\varepsilon_0}\left(\frac{3n(r)}{\pi}\right)^{1/3}.$$

This mean-field model borrows its exchange from the nonrelativistic uniform electron gas. The exchange term also cancels, approximately, the repulsion of the 1s electron by its own density. The orbitals and the potential are iterated to self-consistency with 164 electrons filling 1s–8s, 2p–7p, $8p_{1/2}$, 3d–7d, 4f–6f and 5g.

At $Z=168$ screening raises the level by 84 keV, from −458.9 to −374.9 keV. At $Z=170$ and $171$ the screened energies are −431.7 and −461.4 keV, a slope of −29.7 keV per unit charge. The remaining distance to threshold at $Z=171$ is $511.0-461.4=49.6$ keV, so linear extrapolation gives

$$Z_c\approx171+\frac{49.6}{29.7}\approx172.7 .$$

Following the level itself to $-mc^2$, with the electronic potential extrapolated linearly in $Z$ from 168 and 170, gives $Z_c=172.6$. The first integer beyond it is 173. The extrapolated potential was tested at $Z=171$, where it reproduces the self-consistent energy to about 0.02 keV.

The answer to question 3 is therefore no: in this model the sphere brings the critical charge to about 170, and screening adds about 3.

The decimals should not be read as a prediction:

- A radius 5% larger moves the bare value from 169.7 to 170.3. The answer "no" therefore depends on the size and shape assumed for the nucleus. Without any screening, a uniform sphere reaches 173 only if the constant 1.2 fm is raised to about 1.54 fm. A nucleus with all its charge on the surface of the sphere of radius $R$, which has a larger rms radius, gives 173.3.
- Reducing the exchange potential to two thirds of Slater's value raises the 1s level at $Z=170$ by 5.9 keV, or $Z_c$ by about 0.2.
- The 8s and $8p_{1/2}$ electrons together change the 1s energy by 0.1 keV. I therefore expect the still more weakly bound electrons of the neutral atom, which were omitted, to matter little.
- The mesh error of the screened energies is about 0.05 keV: refining the mesh moves the value at $Z=170$ from −431.71 to −431.76 keV. The last digit quoted above is therefore uncertain by one unit, which corresponds to less than 0.01 in $Z_c$.
- The Breit interaction, the self-energy and vacuum polarization are left out, and their effect is not estimated here.

“Near 173” is supported; the precise integer is not.

Beyond $Z_c$ the level lies at $E<-mc^2$. If it is empty, creating an electron in it together with a slow positron costs $E+mc^2<0$. An empty 1s level can then fill spontaneously while a positron escapes. If both 1s places are already occupied, the Pauli principle blocks this process.

## Variation 1: how slowly does the critical charge approach 137?

**Question.** Find the leading behaviour of the bare critical charge as $R\to0$.

**Solution.** The critical $\zeta$ approaches 1, so $\nu$ is small. For $x\ll1$ equation (7) has solutions $\sin$ and $\cos$ of $\nu\ln x$. The combination that joins $K_0(x)\approx\ln(2/x)-\gamma_E$ as $\nu\to0$, with $\gamma_E$ Euler's constant, is

$$K_{i\nu}(x)\approx\frac{\sin\nu\Lambda}{\nu},\qquad \Lambda=\ln\frac2x-\gamma_E .$$

Because $x\,d\Lambda/dx=-1$, condition (8) becomes $-\tfrac{\nu}{2}\cot\nu\Lambda=L$, where $L=1+\zeta F/G$ at the surface.

$L$ stays positive. With $w=-F/G$, (5) gives $w'=-2w/s+v-\delta+vw^2$. At $\zeta=1$ compare $w$ with the line $0.6s$. It starts below the line, since $w\approx s/2$ near $s=0$ for $\delta\to0$. If it touched the line, its slope there would be at most

$$-1.2+\tfrac12(3-s^2)(1+0.36s^2)\le-1.2+1.503<0.6,$$

so it cannot cross. Hence $w(1)<0.6$ and $L>0.4$.

As $\nu\Lambda$ runs from 0 to $\pi$, the left side rises from the small negative value $-1/(2\Lambda)$ to $+\infty$. With $\nu$ small it reaches a finite positive $L$ only near $\nu\Lambda=\pi$. For $R\to0$, $\Lambda\approx\tfrac12\ln(\lambda_C/R)$, and $\zeta-1\approx\nu^2/8$, so

$$\zeta_c\approx1+\frac{\pi^2}{2\ln^2(\lambda_C/R)} .$$

For $R=10^{-6}$ fm the logarithm is 19.77, which gives $Z_c\approx138.77$; the numerical root of (8) is 138.75. So close an agreement is partly luck. The constant dropped from $\Lambda$ is $\ln2-\tfrac12\ln8-\gamma_E=-0.92$. The root lies at $\nu\Lambda\approx\pi-\nu/(2L)$, which has the same effect as adding $1/(2L)$ to $\Lambda$. The interior series at $\zeta=1$, $\delta\to0$ gives $L=0.55$, so $1/(2L)=0.91$, and the two corrections nearly cancel for a uniform sphere. For $R=1$ fm the formula gives 156 against 153.1, because the logarithm is then only 6. The delay beyond 137 is large for nuclei of realistic radius because it disappears only logarithmically with the radius.

## Variation 2: a point nucleus and higher angular momentum

**Question.** Where does the lowest point-nucleus solution with $j=k-\tfrac12$ and $l=k-1$ fail?

**Solution.** Use $\boldsymbol\sigma\cdot\mathbf p=-i\hbar\sigma_r(\partial_r-\boldsymbol\sigma\cdot\mathbf L/\hbar r)$. The upper angular spinor has $\boldsymbol\sigma\cdot\mathbf L=(k-1)\hbar$, and the lower one, obtained by applying $\sigma_r$, has $-(k+1)\hbar$. In (1) the terms $-G/r$ and $+F/r$ therefore become $-kG/r$ and $+kF/r$.

The same trial solution gives $\gamma-k=b\zeta$ and $b(\gamma+k)=-\zeta$, hence $\gamma=\sqrt{k^2-\zeta^2}$ and $b^2=(k-\gamma)/(k+\gamma)$. The constant terms again require $b^2=(mc^2-E)/(mc^2+E)$, so

$$E=mc^2\sqrt{1-\frac{\zeta^2}{k^2}} .$$

This solution ends at $\zeta=k$, again at $E=0$. For $2p_{3/2}$, with $k=2$, the end is at $Z=2\times137.04=274.1$. The quantity that matters is $k=j+\tfrac12$, which fixes the exponents $\pm\sqrt{k^2-\zeta^2}$ at the origin, and not the $l$ of the upper component. The $2p_{1/2}$ state also has $l=1$, but its lower component is s-like and $k=1$, so its point solution ends at $\zeta=1$ like that of 1s.

## Calculated quantities

```
electron rest energy: 510.999 keV
reduced Compton length: 386.159 fm
1/alpha, end of the point 1s solution: Z = 137.036
second point solution square integrable above Z = 118.68
point, zeta = 0.7: <Compton length / r> = 0.9802
point, zeta = 0.9: <Compton length / r> = 2.0647
point, zeta = 0.99: <Compton length / r> = 7.0179
Z = 150: exponents +-i times 0.4451
radius law: 1.2 fm * A^(1/3), A = 2.5 Z
Z = 100: E(1s) point 349.39 keV, sphere 349.83 keV
Z = 130: E(1s) point 161.63 keV, sphere 180.25 keV
Z = 137: E(1s) point 11.71 keV, sphere 116.26 keV
Z = 150: E(1s) sphere -52.05 keV
Z = 160: E(1s) sphere -247.48 keV
Z = 168: E(1s) sphere -458.93 keV
R = 10.0 fm: E(1s) Z=100 350.04 keV, Z=150 -40.5 keV
R = 3.0 fm: E(1s) Z=100 349.51 keV, Z=150 -149.5 keV
R = 1.0 fm: E(1s) Z=100 349.41 keV, Z=150 -304.8 keV
Z = 150 dives at R = 0.4445 fm
fixed R = 10 fm: bare critical Z = 170.997
fixed R = 1 fm: bare critical Z = 153.136
fixed R = 0.01 fm: bare critical Z = 142.818
fixed R = 1e-06 fm: bare critical Z = 138.750
fixed R = 1e-12 fm: bare critical Z = 137.634
bare critical Z, matching: 169.706
bare critical Z, matrix: 169.707
at bare critical Z: R = 9.017 fm, zeta = 1.2384
at bare critical Z: nu = 1.4610, x = 0.4810
at bare critical Z: F(R)/G(R) = -0.5795
bare critical Z with R larger by 5 percent: 170.321
slope dE/dZ just below bare critical Z: -31.06 keV
mean radius of 1s at 0.05 below bare critical Z: 118.7 fm
electrons in the screening calculation: 164
Z = 168: screened E(1s) = -374.91 keV
Z = 170: screened E(1s) = -431.71 keV
Z = 171: screened E(1s) = -461.36 keV
Z = 168: screening raises E(1s) by 84.02 keV
Z = 171: extrapolated E(1s) = -461.34 keV
screened slope, Z = 170 to 171: -29.65 keV per unit Z
Z = 170: 8s and 8p1/2 electrons raise E(1s) by 0.096 keV
Z = 170: exchange factor 2/3 raises E(1s) by 5.85 keV
same, as estimated rise of critical Z: 0.20
screened critical Z: 172.62
first integer Z beyond it: 173
```
